# Blackbody infrared radiative dissociation: rates and limits

## 1. Premises and conventions

**P1 (modes).** The ion has $s$ harmonic modes with quanta $\varepsilon_i=h\nu_i$. Its energy $E$ is vibrational and is measured from the zero-point level; rotation is left out. Every $\varepsilon_i$ is an integer multiple of a grain $\delta$, and at least one equals $\delta$. The energy takes the values $0,\delta,\dots,E_{\max}$, and steps that would pass $E_{\max}$ are omitted. There are $N(E)$ states at energy $E$, with $N=0$ for $E<0$, and the density of states is $\rho=N/\delta$.

**P2 (radiation).** The dipole moment is linear in the normal coordinates, and $A_i>0$ is the Einstein coefficient of the transition $1\to0$ of mode $i$. The ion lies in an isotropic blackbody field at temperature $T$. With $\beta=1/k_BT$, the Planck occupation numbers are

$$n_i=\frac{1}{e^{\beta\varepsilon_i}-1}.$$

**P3 (redistribution).** Between successive events the energy is redistributed, so that all $N(E)$ states are equally probable.

**P4 (dissociation).** Dissociation is irreversible and has a threshold $E_0$ on the ladder, with $0<E_0\le E_{\max}$. Its rate is zero below $E_0$ and otherwise has the RRKM form

$$k(E)=\frac{W^\ddagger(E-E_0)}{h\rho(E)}.$$

Here $W^\ddagger$ is the sum of states of a harmonic transition state whose quanta are multiples of $\delta$.

**P5 (collisions).** Collisions occur at a frequency $\omega$ proportional to the pressure. Each draws the new energy from the Boltzmann distribution

$$f(E)=\frac{N(E)e^{-\beta E}}{Q},\qquad Q=\sum_E N(E)e^{-\beta E}.$$

Plain brackets denote the thermal average $\langle X\rangle=\sum_E f(E)X(E)$, and $\langle\cdot\rangle_E$ denotes the average over the states at energy $E$. The activation energy of a rate constant $k$ is $E_a=-\partial\ln k/\partial\beta$. The results hold under P1–P5.

## 2. Absorption and emission rates

A linear dipole connects $v_i$ to $v_i\pm1$, and the squared matrix element between $v_i$ and $v_i-1$ is proportional to $v_i$. Spontaneous emission from level $v_i$ therefore has the rate $v_iA_i$. By the Einstein relations, the stimulated rate in either direction between two states is $n_i$ times the spontaneous rate. Absorption from $v_i$ thus has the rate $A_in_i(v_i+1)$, and emission has the rate $A_i(n_i+1)v_i$.

Both rates are linear in $v_i$, so P3 replaces $v_i$ by its mean:

$$u_i(E)=A_in_i\big(\langle v_i\rangle_E+1\big),\qquad d_i(E)=A_i(n_i+1)\langle v_i\rangle_E. \tag{1}$$

The total rates are $k_{\rm up}(E)=\sum_i u_i(E)$ and $k_{\rm down}(E)=\sum_i d_i(E)$.

Removing $m$ quanta from mode $i$ maps the states at $E$ with $v_i\ge m$ one to one onto all states at $E-m\varepsilon_i$. The probability of $v_i\ge m$ is therefore $\rho(E-m\varepsilon_i)/\rho(E)$. The mean of a non-negative integer variable is the sum of these probabilities over $m\ge1$:

$$\langle v_i\rangle_E=\sum_{m\ge1}\frac{\rho(E-m\varepsilon_i)}{\rho(E)}. \tag{2}$$

## 3. Detailed balance

Adding one to (2) supplies the term $m=0$, and shifting the index gives

$$\rho(E)\big(\langle v_i\rangle_E+1\big)=\sum_{m\ge0}\rho(E-m\varepsilon_i)=\rho(E+\varepsilon_i)\langle v_i\rangle_{E+\varepsilon_i}.$$

The Planck numbers obey $n_i=(n_i+1)e^{-\beta\varepsilon_i}$. Multiplying these two identities together, and then by $A_i\delta\,e^{-\beta E}/Q$, gives

$$\boxed{f(E)\,u_i(E)=f(E+\varepsilon_i)\,d_i(E+\varepsilon_i)\equiv w_i(E).} \tag{3}$$

Detailed balance holds mode by mode for each pair of energies. Without dissociation, the radiation therefore leaves $f$ stationary. For steps that leave the ladder we set $w_i=0$.

## 4. Master equation and variational formula

The population $p(E,t)$ obeys

$$\dot p(E)=\sum_i\big[u_i(E-\varepsilon_i)p(E-\varepsilon_i)+d_i(E+\varepsilon_i)p(E+\varepsilon_i)\big]-\big[k_{\rm up}+k_{\rm down}+k\big]p(E)+\omega\Big[f(E)\sum_{E'}p(E')-p(E)\Big]. \tag{4}$$

Write $p=fg$ and $\Delta_ig(E)=g(E+\varepsilon_i)-g(E)$. By (3), the net radiative flux from $E$ to $E+\varepsilon_i$ is $-w_i(E)\Delta_ig(E)$. Equation (4) becomes $\dot g=-Hg$, with

$$f\,Hg=\sum_i\big[w_i(E-\varepsilon_i)\Delta_ig(E-\varepsilon_i)-w_i(E)\Delta_ig(E)\big]+\omega f\,(g-\langle g\rangle)+fkg.$$

Multiply by a second function $\tilde g$, sum over $E$, and shift $E$ by $\varepsilon_i$ in the first term:

$$\langle\tilde g\,Hg\rangle=\sum_{E,i}w_i\,\Delta_i\tilde g\,\Delta_ig+\omega\big(\langle\tilde gg\rangle-\langle\tilde g\rangle\langle g\rangle\big)+\langle k\tilde gg\rangle.$$

This is symmetric in $g$ and $\tilde g$, so $H$ is self-adjoint with the weight $f$. Its off-diagonal elements are non-positive, and the mode with $\varepsilon_i=\delta$ connects all energies. By the Perron–Frobenius theorem, the lowest eigenvalue is non-degenerate and has a positive eigenfunction. Every initial population has a positive overlap with that eigenfunction, so at long times the ions decay as $e^{-k_{\rm uni}t}$, where $k_{\rm uni}$ is the lowest eigenvalue.

The Rayleigh–Ritz principle gives

$$k_{\rm uni}=\min_{\langle g^2\rangle=1}\big(D[g]+\omega C[g]+K[g]\big), \tag{5}$$

with three non-negative forms:

$$D[g]=\sum_{E,i}w_i(\Delta_ig)^2,\qquad C[g]=\langle g^2\rangle-\langle g\rangle^2,\qquad K[g]=\langle kg^2\rangle.$$

## 5. Rapid exchange

The trial function $g=1$ makes $D$ and $C$ vanish, so

$$k_{\rm uni}\le k_\infty\equiv\langle k\rangle.$$

For a lower bound, write a normalised $g$ as $a+\varphi$, with $a$ constant, $\langle\varphi\rangle=0$ and $\eta^2=\langle\varphi^2\rangle=1-a^2$. Let $\gamma$ be the minimum of $D$ over normalised functions of zero mean, which is the slowest radiative relaxation rate. It is positive, because on a connected ladder $D=0$ forces $g$ to be constant. With $\Gamma=\gamma+\omega$ we have $D+\omega C\ge\Gamma\eta^2$.

Put $\sigma^2=\langle k^2\rangle-k_\infty^2$. The Cauchy–Schwarz inequality and $|a|\le1$ give

$$K=a^2k_\infty+2a\langle(k-k_\infty)\varphi\rangle+\langle k\varphi^2\rangle\ge(1-\eta^2)k_\infty-2\sigma\eta.$$

Adding the two bounds and completing the square in $\eta$ gives, for $\Gamma>k_\infty$,

$$k_{\rm uni}\ge\min_\eta\big[k_\infty+(\Gamma-k_\infty)\eta^2-2\sigma\eta\big]=k_\infty-\frac{\sigma^2}{\Gamma-k_\infty}.$$

Define $\kappa=\langle k^2\rangle/k_\infty$, the mean of $k(E)$ over the ions that react out of a Boltzmann population. Then $\sigma^2=k_\infty(\kappa-k_\infty)$, so $\kappa\ge k_\infty$. For $\Gamma>\kappa$ we have $(\kappa-k_\infty)/(\Gamma-k_\infty)\le\kappa/\Gamma$, and hence

$$\boxed{1-\frac{\kappa}{\Gamma}\le\frac{k_{\rm uni}}{k_\infty}\le1.} \tag{6}$$

Thus $k_{\rm uni}\to k_\infty$ when $\Gamma\gg\kappa$. Letting $\omega\to\infty$ identifies $k_\infty$ as the high-pressure limit. The same value is reached at zero pressure if $\gamma\gg\kappa$.

For $E_{\max}\to\infty$, each level of the transition state contributes to $W^\ddagger$ at its own energy and at every grain above it. Summing this geometric series in $\langle k\rangle$ gives

$$k_\infty=\frac{\delta}{h(1-e^{-\beta\delta})}\,\frac{Q^\ddagger}{Q}\,e^{-\beta E_0}, \tag{7}$$

where $Q^\ddagger$ is the partition function of the transition state. The first factor tends to $k_BT/h$ as $\beta\delta\to0$.

## 6. Photon-limited dissociation

Set $\omega=0$. Define $k_{\rm ph}$ as the minimum of $D[g]$ over normalised functions that vanish for $E\ge E_0$, and call the minimiser $g_{\rm ph}$. Such functions are not constant, so $k_{\rm ph}>0$. They also have $K=0$, so (5) gives $k_{\rm uni}\le k_{\rm ph}$.

The function $p_{\rm ph}=fg_{\rm ph}$ is the slowest mode of (4) when every ion that reaches $E_0$ is removed at once. Summing that equation over $E<E_0$ cancels all steps that stay below the threshold and leaves

$$k_{\rm ph}=\frac{\sum_{E<E_0}p_{\rm ph}(E)\sum_{i:\,E+\varepsilon_i\ge E_0}u_i(E)}{\sum_{E<E_0}p_{\rm ph}(E)}. \tag{8}$$

This is the rate at which absorption carries ions across the threshold. It contains $E_0$ but not $W^\ddagger$, and it is multiplied by $\lambda$ when every $A_i$ is multiplied by $\lambda$.

For a lower bound, define

$$k_{\min}=\min_{E\ge E_0}k(E),\qquad \xi=\max_{E\ge E_0}\frac{k_{\rm up}(E)+k_{\rm down}(E)}{k(E)}.$$

Split the minimiser $g_0$ of (5) at $\omega=0$ into a part $g_L$ below $E_0$ and a part $g_U$ at and above $E_0$. The inequality $(x-y)^2\le2x^2+2y^2$ and detailed balance (3) give

$$D[g_U]\le2\big\langle(k_{\rm up}+k_{\rm down})g_U^2\big\rangle\le2\xi K[g_0].$$

Since $D$ is a non-negative quadratic form, $\sqrt D$ obeys the triangle inequality. Applying it to $g_L=g_0-g_U$, followed by the Cauchy–Schwarz inequality, gives

$$D[g_L]\le\Big(\sqrt{D[g_0]}+\sqrt{2\xi K[g_0]}\Big)^2\le(1+2\xi)\,k_{\rm uni}.$$

Also $k_{\min}\langle g_U^2\rangle\le K[g_0]\le k_{\rm uni}$. The definition of $k_{\rm ph}$ then gives

$$D[g_L]\ge k_{\rm ph}\langle g_L^2\rangle\ge k_{\rm ph}\Big(1-\frac{k_{\rm uni}}{k_{\min}}\Big).$$

Combining the two bounds on $D[g_L]$ and solving for $k_{\rm uni}$ yields

$$\boxed{\frac{1}{1+2\xi+k_{\rm ph}/k_{\min}}\le\frac{k_{\rm uni}}{k_{\rm ph}}\le1.} \tag{9}$$

Both $\xi$ and $k_{\rm ph}/k_{\min}$ are proportional to $\lambda$. Hence $k_{\rm uni}/k_{\rm ph}\to1$ when photon exchange is slow compared with $k(E)$.

## 7. Independence of pressure

The term $\omega C$ in (5) is non-negative, so collisions cannot lower $k_{\rm uni}$. Using $g_0$ as a trial function, with $C[g_0]\le1$, gives

$$k_{\rm uni}(0)\le k_{\rm uni}(\omega)\le k_{\rm uni}(0)+\omega C[g_0]\le k_{\rm uni}(0)+\omega. \tag{10}$$

By (9), $k_{\rm uni}(0)$ is positive. The rate therefore reaches a non-zero, pressure-independent plateau for $\omega C[g_0]\ll k_{\rm uni}(0)$. Without radiation, $D=0$, and a trial function confined below $E_0$ gives $k_{\rm uni}\le\omega$, which vanishes with the pressure. The plateau is thus due to the radiation.

## 8. Activation energies

The quantities $A_i$, $\langle v_i\rangle_E$ and $k(E)$ do not depend on $\beta$. From $-\partial_\beta\ln n_i=\varepsilon_i(1+n_i)$ it follows that

$$-\partial_\beta\ln f=E-\langle E\rangle,\qquad-\partial_\beta\ln w_i=E+\varepsilon_i(1+n_i)-\langle E\rangle.$$

Differentiating $k_\infty=\langle k\rangle$ gives

$$E_a^\infty=E_k-\langle E\rangle,\qquad E_k=\frac{\langle Ek\rangle}{k_\infty}. \tag{11}$$

For $E_{\max}\to\infty$, equation (7) gives $E_k=E_0+\delta/(e^{\beta\delta}-1)+\langle E\rangle^\ddagger$, where $\langle E\rangle^\ddagger$ is the thermal energy of the transition state.

The quotient $k_{\rm ph}=D[g]/\langle g^2\rangle$ is stationary at $g_{\rm ph}$, so it may be differentiated with $g$ held fixed. The term $\langle E\rangle$ cancels between numerator and denominator:

$$E_a^{\rm ph}=E_x-E_g, \tag{12}$$

$$E_x=\frac{1}{k_{\rm ph}}\sum_{E,i}w_i(\Delta_ig_{\rm ph})^2\big[E+\varepsilon_i(1+n_i)\big],\qquad E_g=\langle E\,g_{\rm ph}^2\rangle.$$

Subtracting (12) from (11) gives

$$\boxed{E_a^\infty-E_a^{\rm ph}=(E_k-E_x)-\big(\langle E\rangle-E_g\big).} \tag{13}$$

The photon-limited activation energy lies below the high-pressure value when the first bracket exceeds the second. The weights in $E_x$ sum to one and vanish for $E\ge E_0$. Hence $E_x<E_0+\max_i\varepsilon_i(1+n_i)$, a bound that does not grow with the number of modes, whereas $E_k$ contains the thermal energy of every mode of the transition state.

The condition has to be checked for the given ion. For a single mode with $\varepsilon=\delta=E_0$ and $E_{\max}\to\infty$, equation (8) gives $k_{\rm ph}=An$ and (7) gives $k_\infty=(\delta/h)e^{-\beta\varepsilon}$. In that case $E_a^{\rm ph}=\varepsilon(1+n)$ exceeds $E_a^\infty=\varepsilon$.

## 9. Illustration: a model of H₃O⁺(H₂O)₃ in an ion trap

The trap walls are at 300 K, and the ion loses one water molecule. Taken as non-linear, its 13 atoms give 33 modes. Energies are quoted as wavenumbers. All parameters in this paragraph and the table are assumed, and the results are those of the model. The grain is 200 cm⁻¹, the threshold is 6000 cm⁻¹, and the ladder has 60 levels. In the transition state, one mode of the lowest class becomes the reaction coordinate, and four modes of the second class soften to the wavenumber of the lowest.

| Number of modes | Wavenumber (cm⁻¹) | $A_i$ per mode (s⁻¹) |
|---|---|---|
| 9 | 200 | 0.2 |
| 6 | 400 | 3 |
| 4 | 1000 | 20 |
| 5 | 1600 | 10 |
| 3 | 2800 | 1000 |
| 6 | 3600 | 150 |

**Rapid-exchange limit.** A direct count of states gives $k_\infty=$ 6.987 s⁻¹ on the finite ladder, and (7) gives 6.988 s⁻¹. The radiative relaxation rate is $\gamma=$ 2.17 s⁻¹, against $\kappa=$ 3.70 × 10⁷ s⁻¹. The condition $\gamma\gg\kappa$ is not met.

**Photon limit.** Diagonalising below the threshold gives $k_{\rm ph}=$ 9.47 × 10⁻⁴ s⁻¹. With $k_{\min}=$ 580 s⁻¹ and $\xi=$ 0.0804, equation (9) confines $k_{\rm uni}/k_{\rm ph}$ between 0.862 and 1.

**Rate constant.** Diagonalising the full operator at $\omega=0$ gives $k_{\rm uni}=$ **9.20 × 10⁻⁴ s⁻¹**, a long-time half-life of 753 s. An assumed collision frequency of 0.01 s⁻¹ raises the rate by 0.046 percent.

**Passage between the limits.** Multiplying every $A_i$ by $\lambda$ at $\omega=0$ carries the rate from the limit (9) to the limit (6). In the table, $k_{\rm ph}$ is the value at $\lambda=1$.

| $\lambda$ | $k_{\rm uni}$ (s⁻¹) | $k_{\rm uni}/(\lambda k_{\rm ph})$ | $k_{\rm uni}/k_\infty$ |
|---|---|---|---|
| 1 | 9.20 × 10⁻⁴ | 0.971 | 1.32 × 10⁻⁴ |
| 100 | 0.0498 | 0.526 | 0.00713 |
| 10⁴ | 1.01 | 0.107 | 0.145 |
| 10⁶ | 5.18 | 0.00547 | 0.742 |
| 10⁸ | 6.94 | 7.32 × 10⁻⁵ | 0.993 |

**Activation energies.** The four mean energies in (13) are $E_k=$ 7790 cm⁻¹, $E_x=$ 6110 cm⁻¹, $\langle E\rangle=$ 1568 cm⁻¹ and $E_g=$ 1566 cm⁻¹. The first bracket exceeds the second, and

- $E_a^\infty=$ 6221 cm⁻¹,
- $E_a^{\rm ph}=$ 4544 cm⁻¹.

Numerical differentiation of the full eigenvalue at $\omega=0$ gives $E_a=$ 4550 cm⁻¹. The model ion thus dissociates in the photon-limited regime, with an activation energy 1671 cm⁻¹ below the high-pressure value.